# Phonon-Assisted Free-Carrier Absorption and Its Wavelength Laws: a program that tests the result

```python
"""Phonon-assisted free-carrier absorption in a dilute parabolic band.

Result under test (Gaussian units):
    alpha = 4 pi N e^2 Gamma(omega) / (n c m omega^2),  x = hbar omega / kT
  acoustic: Gamma = Gamma0 (x/4) sinh(x/2) K2(x/2)
  polar:    Gamma = 4 aF/(3 sqrt(pi)) w0 sqrt(x0) (1-exp(-x))/x
                    * [(N0+1) L(x-x0) + N0 L(x+x0)],
            L(y) = (|y|/2) exp(y/2) K1(|y|/2)
Limits: lambda^1.5 (acoustic) and lambda^2.5 (polar) for x >> 1,
and lambda^2 for x << 1.
N: carrier density, n: refractive index, m: band mass, w0: optical phonon
frequency, x0 = hbar w0/kT, N0: its Bose number, aF: Froehlich constant.
The independent road integrates over phonon momentum q, using the Maxwell
average of the energy delta function, and subtracts stimulated emission.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import kve

# constants in cgs-Gaussian units
hbar = sc.hbar * 1e7
c = sc.c * 100
kB = sc.k * 1e7
eV = sc.e * 1e7
e2 = sc.fine_structure * hbar * c

# round model parameters
mass_ratio = 0.2
m = mass_ratio * sc.m_e * 1e3
density = 1e16
T_room = 300.0
eps_inf, eps_static = 12.0, 13.0
index = np.sqrt(eps_inf)
Xi = 5 * eV
rho = 5.0
v_s = 5e5
w0 = 0.030 * eV / hbar
kappa = 1 / eps_inf - 1 / eps_static
aF = e2 * kappa / hbar * np.sqrt(m / (2 * hbar * w0))


# ---------- derived closed formulas ----------
def acoustic_shape(x):
    return x / 8 * (1 - np.exp(-x)) * kve(2, x / 2)


def acoustic_gamma0(T):
    kT = kB * T
    coupling = Xi**2 * kT / (rho * v_s**2)
    dos = (2 * m)**1.5 * np.sqrt(kT) / (4 * np.pi**2 * hbar**3)
    return 8 / (3 * np.sqrt(np.pi)) * 2 * np.pi / hbar * coupling * dos


def gamma_acoustic(omega, T=T_room):
    return acoustic_gamma0(T) * acoustic_shape(hbar * omega / (kB * T))


def L(y):
    size = max(abs(y), 1e-12)
    return size / 2 * kve(1, size / 2) * np.exp((y - abs(y)) / 2)


def gamma_polar(omega, T=T_room):
    x, x0 = hbar * omega / (kB * T), hbar * w0 / (kB * T)
    N0 = 1 / np.expm1(x0)
    bracket = (N0 + 1) * L(x - x0) + N0 * L(x + x0)
    return (4 * aF / (3 * np.sqrt(np.pi)) * w0 * np.sqrt(x0)
            * -np.expm1(-x) / x * bracket)


def alpha_from_gamma(gamma, omega):
    return 4 * np.pi * density * e2 * gamma / (index * c * m * omega**2)


def alpha_acoustic(omega):
    return alpha_from_gamma(gamma_acoustic(omega), omega)


def alpha_polar(omega):
    return alpha_from_gamma(gamma_polar(omega), omega)


def exponent(alpha_function, omega, h=1e-3):
    """Local power d ln(alpha) / d ln(lambda)."""
    ratio = alpha_function(omega * (1 - h)) / alpha_function(omega * (1 + h))
    return np.log(ratio) / np.log((1 + h) / (1 - h))


# ---------- independent road: integral over phonon momentum ----------
# Each mode returns pairs (squared coupling times volume,
# energy given by the phonon to the electron in units of kT).
def mode_elastic(q, kT):
    return [(Xi**2 * kT / (rho * v_s**2) * np.ones_like(q), 0.0)]


def mode_acoustic(q, kT):
    w = hbar * v_s * q / kT
    bose = 1 / np.expm1(w)
    base = Xi**2 * hbar * q / (2 * rho * v_s)
    return [(base * (bose + 1), -w), (base * bose, w)]


def mode_polar(q, kT):
    w = hbar * w0 / kT
    bose = 1 / np.expm1(w)
    base = 2 * np.pi * e2 * hbar * w0 * kappa / q**2
    return [(base * (bose + 1), -w), (base * bose, w)]


def maxwell_delta(a, y):
    """kT times the thermal mean of delta(E(k+q)-E(k)-y kT);
    a^2 is the recoil energy hbar^2 q^2/(2m) in units of kT."""
    return np.exp(-(y - a**2)**2 / (4 * a**2)) / (np.sqrt(4 * np.pi) * a)


def alpha_direct(omega, mode, T=T_room):
    """Net absorbed power divided by light intensity."""
    kT = kB * T
    x = hbar * omega / kT
    a = np.linspace(1e-6, np.sqrt(x + 20) + 12, 40001)
    q = a * np.sqrt(2 * m * kT) / hbar
    total = 0.0
    for strength, gain in mode(q, kT):
        net = maxwell_delta(a, x + gain) - maxwell_delta(a, -x + gain)
        total += trapezoid(q**4 / (6 * np.pi**2) * strength * net / kT, q)
    field = 1.0
    rate = (2 * np.pi / hbar * e2 * field**2
            / (2 * m * omega**2)**2 * total)
    intensity = index * c * field**2 / (8 * np.pi)
    return density * hbar * omega * rate / intensity


def drift_friction(mode, T=T_room, u=0.01):
    """Momentum-loss rate of a Maxwellian drifting at u*sqrt(kT/m)."""
    kT = kB * T
    a = np.linspace(1e-6, 16, 8001)
    q = a * np.sqrt(2 * m * kT) / hbar
    force = 0.0
    for mu, weight in zip(*np.polynomial.legendre.leggauss(12)):
        for strength, gain in mode(q, kT):
            mean = maxwell_delta(a, gain - np.sqrt(2) * a * u * mu) / kT
            integrand = q**2 / (4 * np.pi**2) * hbar * q * mu * strength * mean
            force += weight * 2 * np.pi / hbar * trapezoid(integrand, q)
    return -force / (m * u * np.sqrt(kT / m))


# ---------- test: second-order amplitude from the Schroedinger equation ----
def driven_amplitude(k_final, quiver=0.05, V=1e-3, periods=20):
    """Units hbar = m = omega = 1; resonant states k=0.5 and k_final."""
    k = np.array([0.5, k_final])

    def rhs(t, psi):
        diagonal = k**2 / 2 + k * quiver * np.cos(t)
        return -1j * (diagonal * psi + V * psi[::-1])

    t_end = 2 * np.pi * periods
    run = solve_ivp(rhs, (0, t_end), np.array([1, 0], complex),
                    method="DOP853", rtol=1e-9, atol=1e-11)
    predicted = V * quiver * abs(k_final - 0.5) / 2 * t_end
    return abs(run.y[1, -1]), predicted


amplitudes = [driven_amplitude(1.5), driven_amplitude(-1.5)]
for found, predicted in amplitudes:
    # finite field changes the amplitude by about (quiver*q)^2/8
    assert abs(found / predicted - 1) < 3e-3

# ---------- test: closed forms against the momentum integral ----------
kT = kB * T_room
thermal = kT / hbar
worst_ac = worst_pol = 0.0
for x in (0.05, 0.7, 1.5, 4.0, 12.0, 40.0):
    om = x * thermal
    worst_ac = max(worst_ac, abs(
        alpha_direct(om, mode_elastic) / alpha_acoustic(om) - 1))
    worst_pol = max(worst_pol, abs(
        alpha_direct(om, mode_polar) / alpha_polar(om) - 1))
assert worst_ac < 1e-5 and worst_pol < 1e-5

# ---------- test: true acoustic phonons, and failure when cold ----------
waves = (2.0, 5.0, 10.0, 20.0)
omegas = [2 * np.pi * c / (w * 1e-4) for w in waves]
inelastic = [alpha_direct(o, mode_acoustic) / alpha_acoustic(o)
             for o in omegas]
assert max(abs(r - 1) for r in inelastic) < 0.02
T_cold = 4.0
p_cold = exponent(lambda o: alpha_direct(o, mode_acoustic, T_cold), omegas[0])
assert abs(p_cold - 1) < 0.05

# ---------- test: Drude limits ----------
g_ac0, g_pol0 = gamma_acoustic(1e-4 * thermal), gamma_polar(1e-4 * thermal)
friction_ac, friction_pol = (drift_friction(mode_elastic),
                             drift_friction(mode_polar))
assert abs(friction_ac / g_ac0 - 1) < 1e-3
assert abs(friction_pol / g_pol0 - 1) < 1e-3


def scattering_rate(u):
    dos = (2 * m)**1.5 * np.sqrt(u * kT) / (4 * np.pi**2 * hbar**3)
    return 2 * np.pi / hbar * Xi**2 * kT / (rho * v_s**2) * dos


norm = quad(lambda u: u**1.5 * np.exp(-u), 0, 60)[0]
mean_rate = quad(lambda u: u**1.5 * np.exp(-u) * scattering_rate(u),
                 0, 60)[0] / norm
mean_time = quad(lambda u: u**1.5 * np.exp(-u) / scattering_rate(u),
                 0, 60)[0] / norm
assert abs(mean_rate / g_ac0 - 1) < 1e-5
assert abs(mean_rate * mean_time - 32 / (9 * np.pi)) < 1e-5

# ---------- test: powers of the wavelength and their corrections ----------
x0 = hbar * w0 / kT
x_big = 200.0
p_ac_big = exponent(alpha_acoustic, x_big * thermal)
p_pol_big = exponent(alpha_polar, x_big * thermal)
assert abs(p_ac_big - 1.5 - 15 / (4 * x_big)) < 5e-4
shift = (0.75 - x0 / 2 * np.tanh(x0 / 2)) / x_big
assert abs(p_pol_big - 2.5 - shift) < 2e-4
p_ac_small = exponent(alpha_acoustic, 0.01 * thermal)
p_pol_small = exponent(alpha_polar, 0.01 * thermal)
assert abs(p_ac_small - 2) < 1e-2 and abs(p_pol_small - 2) < 1e-2

x_16 = brentq(lambda x: exponent(alpha_acoustic, x * thermal) - 1.6, 10, 200)
dip = minimize_scalar(acoustic_shape, bounds=(1, 10), method="bounded")

# ---------- worked example ----------
print(f"band mass: {mass_ratio:.2f} electron masses; T: {T_room:.0f} K")
print(f"carrier density: {density:.1e} cm^-3; index n: {index:.4f}")
print(f"eps_inf: {eps_inf:.1f}; eps_static: {eps_static:.1f}")
print(f"deformation potential: {Xi/eV:.1f} eV")
print(f"mass density: {rho:.1f} g/cm^3; sound speed: {v_s:.1e} cm/s")
print(f"optical phonon energy: {hbar*w0/eV*1e3:.1f} meV")
print(f"kT: {kT/eV*1e3:.3f} meV; x0: {x0:.4f}")
print(f"optical phonon Bose number N0: {1/np.expm1(x0):.4f}")
print(f"Froehlich constant: {aF:.5f}")
n_c = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
print(f"density / effective density of states: {density/n_c:.5f}")
w_p = np.sqrt(4 * np.pi * density * e2 / (m * eps_inf))
print(f"screened plasma energy: {hbar*w_p/eV*1e3:.3f} meV")
print(f"acoustic Drude rate Gamma(0): {g_ac0:.4e} s^-1")
print(f"polar Drude rate Gamma(0): {g_pol0:.4e} s^-1")
print(f"hbar*(sum of both rates)/kT: {hbar*(g_ac0+g_pol0)/kT:.4f}")
print(f"acoustic <1/tau><tau>: {mean_rate*mean_time:.5f}")
for w, o, r in zip(waves, omegas, inelastic):
    a1, a2 = alpha_acoustic(o), alpha_polar(o)
    print(f"lambda {w:.0f} um: photon {hbar*o/eV*1e3:.2f} meV, "
          f"x = {hbar*o/kT:.3f}")
    print(f"  alpha acoustic {a1:.4e}, polar {a2:.4e}, sum {a1+a2:.4e} cm^-1")
    print(f"  exponent acoustic {exponent(alpha_acoustic, o):.4f}, "
          f"polar {exponent(alpha_polar, o):.4f}")
    print(f"  Gamma/Gamma(0) acoustic {gamma_acoustic(o)/g_ac0:.4f}, "
          f"polar {gamma_polar(o)/g_pol0:.4f}")
    print(f"  true-phonon / quasi-elastic acoustic alpha: {r:.5f}")
q_2um = np.sqrt(2 * m * omegas[0] / hbar)
print(f"acoustic phonon energy at 2 um: {hbar*v_s*q_2um/eV*1e3:.3f} meV")
print(f"acoustic exponent at {T_cold:.0f} K, 2 um, true phonons: {p_cold:.4f}")
print(f"exponents at x=0.01: acoustic {p_ac_small:.5f}, "
      f"polar {p_pol_small:.5f}")
print(f"exponents at x=200: acoustic {p_ac_big:.5f}, polar {p_pol_big:.5f}")
print(f"acoustic exponent 1.6 at x = {x_16:.2f}, "
      f"photon {x_16*kT/eV:.4f} eV")
print(f"minimum acoustic Gamma/Gamma(0): {dip.fun:.4f} at x = {dip.x:.3f}")
for (found, predicted), dk in zip(amplitudes, (1, -2)):
    print(f"two-state amplitude, q={dk}: {found:.6e}, "
          f"second order {predicted:.6e}")
print(f"largest relative error, acoustic formula: {worst_ac:.1e}")
print(f"largest relative error, polar formula: {worst_pol:.1e}")
print(f"drift friction/Gamma(0): acoustic {friction_ac/g_ac0:.6f}, "
      f"polar {friction_pol/g_pol0:.6f}")
print("OK")
```

It prints:

```
band mass: 0.20 electron masses; T: 300 K
carrier density: 1.0e+16 cm^-3; index n: 3.4641
eps_inf: 12.0; eps_static: 13.0
deformation potential: 5.0 eV
mass density: 5.0 g/cm^3; sound speed: 5.0e+05 cm/s
optical phonon energy: 30.0 meV
kT: 25.852 meV; x0: 1.1605
optical phonon Bose number N0: 0.4563
Froehlich constant: 0.06105
density / effective density of states: 0.00446
screened plasma energy: 2.397 meV
acoustic Drude rate Gamma(0): 5.8276e+11 s^-1
polar Drude rate Gamma(0): 2.9078e+12 s^-1
hbar*(sum of both rates)/kT: 0.0889
acoustic <1/tau><tau>: 1.13177
lambda 2 um: photon 619.92 meV, x = 23.980
  alpha acoustic 1.2690e-03, polar 1.3725e-03, sum 2.6416e-03 cm^-1
  exponent acoustic 1.6440, polar 2.5170
  Gamma/Gamma(0) acoustic 1.2606, polar 0.2732
  true-phonon / quasi-elastic acoustic alpha: 1.00261
lambda 5 um: photon 247.97 meV, x = 9.592
  alpha acoustic 6.1486e-03, polar 1.3893e-02, sum 2.0041e-02 cm^-1
  exponent acoustic 1.8193, polar 2.5372
  Gamma/Gamma(0) acoustic 0.9772, polar 0.4425
  true-phonon / quasi-elastic acoustic alpha: 1.00004
lambda 10 um: photon 123.98 meV, x = 4.796
  alpha acoustic 2.3109e-02, polar 8.0695e-02, sum 1.0380e-01 cm^-1
  exponent acoustic 1.9957, polar 2.5237
  Gamma/Gamma(0) acoustic 0.9182, polar 0.6426
  true-phonon / quasi-elastic acoustic alpha: 0.99924
lambda 20 um: photon 61.99 meV, x = 2.398
  alpha acoustic 9.5082e-02, polar 4.4207e-01, sum 5.3715e-01 cm^-1
  exponent acoustic 2.0606, polar 2.3548
  Gamma/Gamma(0) acoustic 0.9445, polar 0.8801
  true-phonon / quasi-elastic acoustic alpha: 0.99890
acoustic phonon energy at 2 um: 5.937 meV
acoustic exponent at 4 K, 2 um, true phonons: 0.9914
exponents at x=0.01: acoustic 2.00000, polar 1.99999
exponents at x=200: acoustic 1.51856, polar 2.50221
acoustic exponent 1.6 at x = 35.46, photon 0.9166 eV
minimum acoustic Gamma/Gamma(0): 0.9182 at x = 4.696
two-state amplitude, q=1: 3.140345e-03, second order 3.141593e-03
two-state amplitude, q=-2: 6.275525e-03, second order 6.283185e-03
largest relative error, acoustic formula: 2.7e-15
largest relative error, polar formula: 8.9e-16
drift friction/Gamma(0): acoustic 1.000010, polar 1.000004
OK
```
